\section*{Recombination Zone of an Ambipolar Transistor from Matched Channel Currents, part 1}

(Sections cited here and not found follow in the second part.)

\section{Matching the two channel currents}

A thin semiconducting film lies on an insulator of thickness $d$ and relative permittivity $\varepsilon_i$, with a gate electrode on the other side. The source contact is at $x=0$ and is held at potential $0$. The drain contact is at $x=L$ and is held at $V_D>0$. The gate is at $V_G$, and the channel width is $W$. One contact injects electrons, the other injects holes, and the two kinds of carrier recombine somewhere between them. The problem is to find where.

The algebra is in atomic units, with elementary charge $e=1$. A number density is then also a charge density, a voltage is also an energy, and the insulator capacitance per area is
\begin{equation}
C=\frac{\varepsilon_i}{4\pi d}.
\end{equation}
Numbers are given in device units. Three assumptions define the model.
\begin{itemize}
\item The mobilities $\mu_e$ and $\mu_h$ are constants, and carriers move by drift.
\item The channel is gradual: the sheet charge at $x$ is set by the local potential difference between gate and channel, as in a parallel-plate capacitor.
\item Recombination is infinitely fast, so that electrons and holes cannot coexist at one point.
\end{itemize}
The contacts are ideal, and no current flows through the gate.

\subsection*{(a) Which carriers are where?}

Mobile electrons appear when the gate is more than $V_{Te}$ above the channel potential $V(x)$. Mobile holes appear when the gate-to-channel voltage is below $V_{Th}$, with $V_{Th}\le V_{Te}$. Write down the mobile sheet densities, find the order in which the carriers occupy the channel, and state the bias conditions under which both are present.

\paragraph{Solution.}
The capacitor fixes the total sheet charge of the film, which is $C(V-V_G)$. It does not by itself say how this charge is divided between electrons and holes. Two further statements do that. First, thresholds that differ from zero are read here as trapped charge: the first part of the charge is immobile, and what lies beyond the threshold is mobile. Secondly, infinitely fast recombination requires the product of the mobile densities, $np$, to vanish. Together they give
\begin{align}
n&=C\,(V_G-V_{Te}-V) &&\text{for } V<V_G-V_{Te},\label{n}\\
p&=C\,(V-V_G+V_{Th}) &&\text{for } V>V_G-V_{Th},\label{p}
\end{align}
and zero elsewhere. Since $V_G-V_{Te}\le V_G-V_{Th}$, the two ranges do not overlap. Between them lies a window of potentials, of width $V_{Te}-V_{Th}$, in which the film has no mobile carriers.

Now take the signs of the currents. The force on an electron, whose charge is $-1$, is $+dV/dx$, so electrons drift with velocity $+\mu_e\,dV/dx$. Holes drift with velocity $-\mu_h\,dV/dx$. The electric current density of the electrons is charge times density times velocity, $-\mu_e n\,dV/dx$, and that of the holes is $-\mu_h p\,dV/dx$. Both have the same sign, so the two contributions add although the particles move in opposite directions. With $I$ the magnitude of the current,
\begin{equation}
\frac{I}{W}=\sigma(V)\,\frac{dV}{dx},\qquad \sigma=\mu_e n+\mu_h p .
\label{ohm}
\end{equation}
In the steady state $I$ does not depend on $x$. Recombination removes one electron and one hole together, which changes no net charge. It hands the current over from one carrier to the other.

Because $\sigma\ge0$ and $I>0$, the potential never decreases from source to drain. Low potentials belong to electrons by (\ref{n}) and high potentials to holes by (\ref{p}). Electrons therefore occupy the source side and holes the drain side. For both to be present there must be electrons at $V=0$ and holes at $V=V_D$. Define the two overdrives
\begin{equation}
U_e=V_G-V_{Te},\qquad U_h=V_D-V_G+V_{Th}.
\end{equation}
The conditions are $U_e>0$ and $U_h>0$, that is,
\begin{equation}
V_{Te}<V_G<V_D+V_{Th}.
\label{range}
\end{equation}
Such a gate voltage exists if $V_D>V_{Te}-V_{Th}$: the drain voltage must exceed the carrier-free window. If either overdrive is negative, one carrier is missing and what follows does not apply.

\subsection*{(b) What happens to the potential where the carriers meet?}

Let the electron and hole regions meet at $x_0$. Find the channel potential immediately to the left and to the right of this point.

\paragraph{Solution.}
From (\ref{ohm}), $\sigma\,dV=(I/W)\,dx$. Integrate this over a short interval of length $\delta$ around $x_0$:
\begin{equation}
\int_{V(x_0-\delta/2)}^{V(x_0+\delta/2)}\sigma(V)\,dV=\frac{I}{W}\,\delta .
\end{equation}
As $\delta\to0$ the right-hand side vanishes. The integrand on the left is nowhere negative, so it must be zero at every potential which the jump covers. A jump of zero width can therefore cover just those potentials at which there are no mobile carriers, and these make up the window found in (a).

On the other hand, the point to the left of $x_0$ is still in the electron region, so $V(x_0^-)\le V_G-V_{Te}$. The point to the right is in the hole region, so $V(x_0^+)\ge V_G-V_{Th}$. The jump thus covers at least the whole window, and by the previous argument it covers no more. Hence
\begin{equation}
V(x_0^-)=V_G-V_{Te}=U_e,\qquad V(x_0^+)=V_G-V_{Th}.
\label{edges}
\end{equation}
Both mobile densities fall to zero at $x_0$. For equal thresholds the jump disappears and the potential is continuous.

It may seem odd that a region without carriers passes the full current. Give the window a small residual sheet conductance $\sigma_r$. By (\ref{ohm}) it then occupies a length $W\sigma_r(V_{Te}-V_{Th})/I$, which tends to zero with $\sigma_r$ while the current stays finite. The model replaces this strip by a point of infinite field. The real strip has a finite width, which is taken up in part (f).

\subsection*{(c) Where is the zone, and how large is the current?}

Integrate the current equation on each side of $x_0$, match the results, and show that there is one solution.

\paragraph{Solution.}
On the electron side $p=0$ and $n=C(U_e-V)$. The potential rises from $0$ at $x=0$ to $U_e$ at $x_0$. Integration of (\ref{ohm}) over this region gives
\begin{equation}
\frac{I_e}{W}\,x_0=\mu_eC\int_0^{U_e}(U_e-V)\,dV=\frac{\mu_eC\,U_e^2}{2}.
\end{equation}
The factor $1/2$ appears because the density falls linearly with potential, from its full value at the source to zero at the zone. On the hole side put $u=V-V_G+V_{Th}$. By (\ref{edges}) $u=0$ at $x_0$, and at the drain $u=V_D-V_G+V_{Th}=U_h$. With $p=Cu$ and $dV=du$,
\begin{equation}
\frac{I_h}{W}\,(L-x_0)=\mu_hC\int_0^{U_h}u\,du=\frac{\mu_hC\,U_h^2}{2}.
\end{equation}
The two channel currents are therefore
\begin{equation}
I_e=\frac{WC\mu_eU_e^2}{2x_0},\qquad I_h=\frac{WC\mu_hU_h^2}{2(L-x_0)} .
\label{sides}
\end{equation}
Each is the saturation current of an ordinary transistor whose channel ends at the zone.

As $x_0$ goes from $0$ to $L$, $I_e$ falls steadily from infinity to a finite value, while $I_h$ rises steadily from a finite value to infinity. The curves cross once, so there is one zone. Setting $I_e=I_h$ and cancelling $WC/2$ gives
\begin{align}
\mu_eU_e^2\,(L-x_0)&=\mu_hU_h^2\,x_0,\\
\mu_eU_e^2\,L&=\left(\mu_eU_e^2+\mu_hU_h^2\right)x_0,
\end{align}
and hence
\begin{equation}
\boxed{\;x_0=L\,\frac{\mu_eU_e^2}{\mu_eU_e^2+\mu_hU_h^2}\;}
\label{x0}
\end{equation}
Inserting this in the first of (\ref{sides}) cancels $\mu_eU_e^2$ and leaves
\begin{equation}
I=\frac{WC}{2L}\left(\mu_eU_e^2+\mu_hU_h^2\right).
\label{I}
\end{equation}

The side with the larger product of mobility and squared overdrive takes the larger part of the channel. The overdrive counts twice because it sets both the carrier density at the contact and the voltage that drives the carriers to the zone. The capacitance and the width cancel from $x_0$, since they multiply both currents alike.

The limits are as they should be. For $U_e\to0$ the zone reaches the source, and (\ref{I}) becomes the saturation current of a hole transistor of length $L$. For $U_h\to0$ it reaches the drain, and the saturation current of an electron transistor remains.

\subsection*{(d) What is the potential along the channel?}

Find $V(x)$ on both sides and the behaviour of the field near the zone.

\paragraph{Solution.}
Integrate (\ref{ohm}) from the source to a point $x<x_0$:
\begin{equation}
\frac{I}{W}\,x=\mu_eC\int_0^{V}(U_e-V')\,dV'=\frac{\mu_eC}{2}\left[U_e^2-(U_e-V)^2\right].
\end{equation}
By (\ref{sides}), $I/W=\mu_eCU_e^2/(2x_0)$. Dividing by $\mu_eC/2$ gives $U_e^2\,x/x_0=U_e^2-(U_e-V)^2$, so that
\begin{equation}
(U_e-V)^2=U_e^2\left(1-\frac{x}{x_0}\right).
\end{equation}
In the electron region $U_e-V\ge0$, so the positive root is taken:
\begin{equation}
V=U_e\left[1-\sqrt{1-\frac{x}{x_0}}\,\right],\qquad x<x_0 .
\label{Vleft}
\end{equation}
On the other side, integration from $x_0$ to $x$ gives $(I/W)(x-x_0)=\mu_hCu^2/2$. Inserting $I/W=\mu_hCU_h^2/[2(L-x_0)]$ and taking the root $u\ge0$,
\begin{equation}
V=V_G-V_{Th}+U_h\sqrt{\frac{x-x_0}{L-x_0}},\qquad x>x_0 .
\label{Vright}
\end{equation}
The mobile density vanishes as the square root of the distance to the zone. The current is fixed, so the field must grow as the inverse square root. It diverges at $x_0$ even for equal thresholds. Such a field contradicts the assumption of a gradual channel, and part (f) finds how far the damage reaches.

\subsection*{(e) Evaluate a polymer transistor}

Take rough typical values for a light-emitting transistor of the polyfluorene copolymer F8BT with PMMA as gate insulator: $L=20\ \mu$m, $W=10\,000\ \mu$m, $d=500$ nm, $\varepsilon_i=3.5$, $\mu_e=1.0\times10^{-3}$ and $\mu_h=0.7\times10^{-3}$ cm$^2$/Vs, $V_{Te}=20$ V, $V_{Th}=-15$ V. The bias is $V_G=55$ V and $V_D=120$ V.

\paragraph{Solution.}
The overdrives are $U_e=55-20=35$ V and $U_h=120-55-15=50$ V. Both are positive. The two weights are
\begin{align}
\mu_eU_e^2&=1.0\times10^{-3}\times35^2=1.225\ \text{cm}^2\,\text{V/s},\\
\mu_hU_h^2&=0.7\times10^{-3}\times50^2=1.750\ \text{cm}^2\,\text{V/s}.
\end{align}
Equation (\ref{x0}) gives
\begin{equation}
x_0=20\ \mu\text{m}\times\frac{1.225}{1.225+1.750}=8.2\ \mu\text{m}=8.2\times10^{4}\ \text{\AA}.
\end{equation}
The zone lies nearer the source although electrons are the more mobile carriers. The larger hole overdrive enters squared and outweighs the mobility.

The capacitance is $6.20$ nF/cm$^2$, and $W/(2L)=250$, so (\ref{I}) gives
\begin{equation}
I=250\times6.20\times10^{-9}\times2.975\ \text{A}=4.6\ \mu\text{A},
\end{equation}
or $7.0\times10^{-4}$ atomic units. Halfway to the zone the potential is $35\,(1-\sqrt{1/2})=10.3$ V, well below half of $U_e$, because most of the voltage drops close to the zone. There the potential jumps from $35$ to $70$ V.

The result can be tested without assuming where the zone lies, or even that there is one. Charge conservation for the sheet charge $C(V-V_G)$ reads
\begin{equation}
C\,\frac{\partial V}{\partial t}=\frac{\partial}{\partial x}\left[\sigma(V)\,\frac{\partial V}{\partial x}\right].
\end{equation}
Start from a potential that rises linearly from source to drain and let it relax. On 200 cells of $0.10\ \mu$m the carriers come to meet at $8.20\ \mu$m, within one cell of (\ref{x0}). More than $1\ \mu$m away from the zone, the potential differs from (\ref{Vleft}) and (\ref{Vright}) by at most $0.41$ V. With 50 cells the largest difference is $1.82$ V, so it shrinks as the grid is refined.

\section{Gate control and the limits of the model}

The symbols are those of the first half. The channel runs from the source at $x=0$ to the drain at $x=L$. The overdrives are $U_e=V_G-V_{Te}$ for electrons and $U_h=V_D-V_G+V_{Th}$ for holes, both positive. The insulator has thickness $d$ and capacitance $C=\varepsilon_i/(4\pi d)$ per area, in atomic units. Electrons fill $0<x<x_0$ and holes fill $x_0<x<L$, with
\begin{equation}
x_0=L\,\frac{a}{a+b},\qquad I=\frac{WC}{2L}(a+b),\qquad a=\mu_eU_e^2,\quad b=\mu_hU_h^2 .
\label{recap}
\end{equation}
At a distance $s$ from the zone the mobile density is $CU$, where $U=U_e\sqrt{s/x_0}$ on the electron side and $U=U_h\sqrt{s/(L-x_0)}$ on the hole side. At the zone the potential jumps by $V_{Te}-V_{Th}$. The example has $L=20\ \mu$m, $d=500$ nm, $U_e=35$ V, $U_h=50$ V, $\mu_h/\mu_e=0.7$, $x_0=8.2\ \mu$m and a jump of $35$ V.

Matching the electron and hole currents has fixed the position of the recombination zone, the current and the potential along the channel, and in the example the zone lies $8.2\ \mu$m from the source. It remains to find how the gate moves the zone, how near to it the gradual channel holds, how wide it is at a finite recombination rate, and which neglected effects shift it most.

Numerical values quoted here were computed with a short program.
